**Stripe onset in the Ohta-Kawasaki model, tested in real space and for a diblock copolymer**

For drive $a$, gradient stiffness $\kappa$ and long-range strength $B$, the uniform symmetric mixture is marginal at $a_c=2\sqrt{\kappa B}$ and unstable above it, with onset wavenumber $q_*=(B/\kappa)^{1/4}$. The program asserts the threshold and the selected wave against the eigenvalues of a real-space Hessian built with the explicit periodic Green's function. It also asserts the shift in a mismatched box, the fastest conserved growth, the effect of an off-symmetric mean, and the results of nonlinear minimization below and above onset. For a symmetric diblock it asserts the closed-form chain response against direct quadrature. A separate self-consistent field calculation extrapolates to an onset at $\chi N=10.498$, against 10.495 from the chain response. In the worked example, with rough values in the PS-b-PMMA regime, $q_*$ gives a pitch of 18.0 nm and the self-consistent field gives 19.4 nm; both lead to four stripes per 80 nm guide period. The quoted Fredrickson-Helfand fluctuation estimate, which the program evaluates but does not test, raises the ordering threshold to about $\chi N=13.8$, too close to the example's 14 to settle whether the example orders.

## Numerical verification

```python
"""Onset of stripes in the Ohta-Kawasaki model.

Result under test: with the quadratic energy (1/2)(-a + kappa q^2 + B/q^2)|psi_q|^2
the uniform symmetric mixture loses stability at a_c = 2 sqrt(kappa B), at the
wavenumber q_star = (B/kappa)^(1/4).
psi: composition deviation; a: local drive; kappa: gradient stiffness;
B: long-range strength; u: quartic coefficient (energy u psi^4 / 4).
Copolymer: N segments of length b and volume v, interaction chi per segment,
Rg = b sqrt(N/6), x = (q Rg)^2. Energies are in kT per segment volume.
"""
import numpy as np
from scipy.fft import dct
from scipy.linalg import eigh
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar


def real_space_matrices(kappa, B, box, n):
    """Minus Laplacian, and stiffness with the explicit periodic Green's function."""
    h = box / n
    one = np.eye(n)
    minus_lap = (2 * one - np.roll(one, 1, 0) - np.roll(one, -1, 0)) / h**2
    pos = h * np.arange(n)
    d = np.abs(pos[:, None] - pos[None, :])
    green = d**2 / (2 * box) - d / 2 + box / 12
    return minus_lap, kappa * minus_lap + B * h * green


def wave_count(vector):
    return int(np.argmax(np.abs(np.fft.rfft(vector))))


# ---- linear stability from the real-space Hessian ----
kappa, B = 0.7, 2.3
a_c = 2 * np.sqrt(kappa * B)
q_star = (B / kappa) ** 0.25
n = 320
uniform = np.ones((n, n)) / n
lap, stiff = real_space_matrices(kappa, B, 4 * 2 * np.pi / q_star, n)
# the conserved uniform mode is lifted out of the way
vals, vecs = eigh(stiff + 1e3 * uniform)
a_c_num, waves_num = vals[0], wave_count(vecs[:, 0])
assert abs(a_c_num / a_c - 1) < 1e-4
assert waves_num == 4

# a box of one and a half natural periods forces a mismatched wave
short_box = 1.5 * 2 * np.pi / q_star
_, stiff_short = real_space_matrices(kappa, B, short_box, n)
a_short = eigh(stiff_short + 1e3 * uniform, eigvals_only=True)[0]
q_allowed = 2 * np.pi * np.arange(1, 8) / short_box
assert abs(a_short / np.min(kappa * q_allowed**2 + B / q_allowed**2) - 1) < 1e-3
assert a_short > 1.1 * a_c

# conserved dynamics well above onset, unit mobility
a_deep = 2.25 * a_c
growth = -lap @ (stiff - a_deep * np.eye(n))
gvals, gvecs = eigh((growth + growth.T) / 2)
waves_fast = wave_count(gvecs[:, -1])
assert abs(gvals[-1] / (a_deep**2 / (4 * kappa) - B) - 1) < 1e-2
q_fast_ratio = np.sqrt(a_deep / (2 * kappa)) / q_star
assert waves_fast == round(4 * q_fast_ratio) and waves_fast != 4

# ---- nonlinear energy, kappa = B = u = 1, three natural periods ----
m = 120
_, stiff1 = real_space_matrices(1.0, 1.0, 3 * 2 * np.pi, m)


def energy(psi, a):
    dev = psi - psi.mean()
    return np.sum(-a / 2 * psi**2 + psi**4 / 4) + 0.5 * dev @ stiff1 @ dev


def gradient(psi, a):
    g = -a * psi + psi**3 + stiff1 @ (psi - psi.mean())
    return g - g.mean()


rng = np.random.default_rng(4)
start = rng.normal(size=m)
start -= start.mean()
options = {"gtol": 1e-7, "maxiter": 3000}
below = minimize(energy, start, args=(1.95,), jac=gradient, method="BFGS", options=options)
residue_below = np.max(np.abs(below.x))
assert residue_below < 1e-3
a_above = 2.1
above = minimize(energy, start, args=(a_above,), jac=gradient, method="BFGS", options=options)
amp_num = 2 * np.abs(np.fft.rfft(above.x)[3]) / m
amp_formula = np.sqrt(4 * (a_above - 2) / 3)
energy_num = above.fun / m
energy_formula = -((a_above - 2) ** 2) / 6
assert wave_count(above.x) == 3
# neglected third harmonic enters at relative order (a - a_c)
assert abs(amp_num / amp_formula - 1) < 0.01
assert abs(energy_num / energy_formula - 1) < 0.02

# off-symmetric mean composition shifts the local drive
mean_comp, eps = 0.2, 1e-3
ripple = eps * np.cos(2 * np.pi * 3 * np.arange(m) / m)
flat = np.full(m, mean_comp)
second = energy(flat + ripple, 2.1) + energy(flat - ripple, 2.1) - 2 * energy(flat, 2.1)
curvature = second / np.sum(ripple**2)
assert abs(curvature - (2 - 2.1 + 3 * mean_comp**2)) < 1e-3


# ---- full response of a symmetric Gaussian diblock ----
def kernel(x):
    return 2 * x**2 / (x - 3 + 4 * np.exp(-x / 2) - np.exp(-x))


s_mid = (np.arange(1000) + 0.5) / 1000
sign = np.where(s_mid < 0.5, 1.0, -1.0)
distance = np.abs(s_mid[:, None] - s_mid[None, :])
for x_test in (0.8, 3.8, 12.0):
    direct = 4 / (sign @ np.exp(-x_test * distance) @ sign / 1000**2)
    assert abs(direct / kernel(x_test) - 1) < 1e-3
assert abs(kernel(0.01) - 24 / 0.01 - 9) < 0.1
assert abs(kernel(1e4) - 2e4 - 6) < 0.01
best = minimize_scalar(kernel, bounds=(1, 10), method="bounded", options={"xatol": 1e-8})
x_full, chiN_full = best.x, best.fun / 2
period_full = 2 * np.pi / np.sqrt(x_full)
period_ok = 2 * np.pi / 12**0.25

# ---- self-consistent field lamella, lengths in Rg, half a period on the grid ----
M = 24
cosines = dct(np.eye(M), norm="ortho", axis=0)
nodes, weights = np.polynomial.legendre.leggauss(16)
nodes, weights = (nodes + 1) / 4, weights / 4
cos_grid = np.cos(np.pi * (np.arange(M) + 0.5) / M)


def lamella(chiN, period):
    """Free energy per chain (kT) and first-harmonic amplitude of phi_A - phi_B."""
    k = 2 * np.pi * np.arange(M) / period
    kinetic = cosines.T @ (k[:, None] ** 2 * cosines)

    def density(w):
        lam, U = np.linalg.eigh(kinetic + np.diag(w))
        from_end = U.T @ np.ones(M)
        block = U @ (np.exp(-lam / 2) * from_end)
        from_joint = U.T @ block[::-1]      # B block is the mirror image of A
        fwd = U @ (np.exp(-np.outer(lam, nodes)) * from_end[:, None])
        bwd = U @ (np.exp(-np.outer(lam, 0.5 - nodes)) * from_joint[:, None])
        Q = np.mean(block * block[::-1])
        return (fwd * bwd) @ weights / Q, Q

    def residual(w):
        pa, _ = density(w)
        pb = pa[::-1]
        odd = 0.5 * (w - w[::-1]) + 0.5 * chiN * (pa - pb)
        return odd + 20 * (pa + pb - 1) + w.mean()

    w = -0.4 * chiN * cos_grid
    for _ in range(100):                    # gentle relaxation before Newton
        pa, _ = density(w)
        pb = pa[::-1]
        odd = 0.5 * (w - w[::-1]) + 0.5 * chiN * (pa - pb)
        w = w - 0.3 * odd + 5 * (pa + pb - 1)
        w -= w.mean()
    w = fsolve(residual, w, xtol=1e-11)
    assert np.max(np.abs(residual(w))) < 1e-6
    pa, Q = density(w)
    pb = pa[::-1]
    free = -np.log(Q) + np.mean(chiN * pa * pb - w * pa - w[::-1] * pb)
    return free, 2 * np.mean((pa - pb) * cos_grid)


def best_period(chiN, low, high):
    return minimize_scalar(lambda p: lamella(chiN, p)[0], bounds=(low, high),
                           method="bounded", options={"xatol": 1e-4}).x


chiN_list = np.array([10.7, 10.9, 11.1])
amp_sq = np.array([lamella(c, period_full)[1] ** 2 for c in chiN_list])
assert np.all(amp_sq > 1e-3)
chiN_scf = np.polyfit(amp_sq, chiN_list, 2)[-1]
assert abs(chiN_scf - chiN_full) < 0.03
period_near = best_period(10.8, 3.0, 3.6)
assert abs(period_near / period_full - 1) < 0.04

# ---- worked example: rough values in the PS-b-PMMA regime ----
chi, b, v, N, T, guide = 0.04, 0.7, 0.15, 350, 470.0, 80.0
Rg = b * np.sqrt(N / 6)
kappa_p, B_p = 2 * Rg**2 / N, 24 / (N * Rg**2)
a_c_p = 2 * np.sqrt(kappa_p * B_p)
q_p = (B_p / kappa_p) ** 0.25
L_ok = 2 * np.pi / q_p
assert abs(L_ok / (period_ok * Rg) - 1) < 1e-12
a_6, a_9 = 2 * chi - 6 / N, 2 * chi - 9 / N
chiN_6, chiN_9 = (N * a_c_p + 6) / 2, (N * a_c_p + 9) / 2
assert chiN_6 < chiN_full < chiN_9
L_fast_6 = 2 * np.pi / np.sqrt(a_6 / (2 * kappa_p))
L_fast_9 = 2 * np.pi / np.sqrt(a_9 / (2 * kappa_p))
L_full = period_full * Rg
period_scf = best_period(chi * N, 3.0, 4.5)
free_scf, contrast = lamella(chi * N, period_scf)
assert free_scf < chi * N / 4 and 3.05 < period_scf < 4.45
L_scf = period_scf * Rg


def fluctuation_threshold(length):
    """Fredrickson-Helfand estimate for the symmetric diblock."""
    return chiN_full + 41.0 * (length * b**6 / v**2) ** (-1 / 3)


chiN_fluct = fluctuation_threshold(N)
N_mean = chiN_full / chi
N_fluct = brentq(lambda y: chi * y - fluctuation_threshold(y), 100, 2000)
T_melt = T * chi * N / chiN_fluct
factor_ok, factor_scf = round(guide / L_ok), round(guide / L_scf)

print(f"Test model kappa, B (reduced units): {kappa}, {B}")
print(f"Threshold a_c, formula / Hessian (reduced): {a_c:.5f} / {a_c_num:.5f}")
print(f"Waves selected in a box of 4 natural periods: {waves_num}")
print(f"Threshold in one-dimensional 1.5-period box / a_c: {a_short / a_c:.4f}")
print(f"Fastest conserved wave at a = 2.25 a_c, q/q_star: {waves_fast / 4:.3f}")
print(f"Largest |psi| left at a = 1.95, a_c = 2: {residue_below:.1e}")
print(f"Amplitude at a = 2.1, formula / minimized: {amp_formula:.4f} / {amp_num:.4f}")
print(f"Energy density there, formula / minimized: {energy_formula:.6f} / {energy_num:.6f}")
print(f"Curvature at a = 2.1, mean composition {mean_comp}: {curvature:.4f}")
print(f"Full chain kernel: x at minimum {x_full:.4f}, chi N at onset {chiN_full:.3f}")
print(f"Self-consistent field onset chi N (extrapolated): {chiN_scf:.3f}")
print(f"Onset period / Rg, two-term / full kernel: {period_ok:.4f} / {period_full:.4f}")
print(f"Self-consistent period / Rg at chi N = 10.8: {period_near:.4f}")
print(f"Input chi: {chi}; temperature: {T:.0f} K; N: {N}")
print(f"Input segment length: {b} nm; segment volume: {v} nm^3")
print(f"Input guide pitch: {guide:.0f} nm")
print(f"Rg: {Rg:.3f} nm; chi N: {chi * N:.2f}")
print(f"kappa: {kappa_p:.5f} nm^2; B: {B_p:.6f} nm^-2")
print(f"a_c: {a_c_p:.5f}; a for s = 6 / s = 9: {a_6:.5f} / {a_9:.5f}")
print(f"a/a_c for s = 6 / s = 9: {a_6 / a_c_p:.3f} / {a_9 / a_c_p:.3f}")
print(f"Two-term onset chi N for s = 6 / s = 9: {chiN_6:.3f} / {chiN_9:.3f}")
print(f"q_star: {q_p:.4f} nm^-1; pitch from q_star: {L_ok:.2f} nm")
print(f"Fastest-growing pitch at constant mobility, s = 6 / s = 9: {L_fast_6:.2f} / {L_fast_9:.2f} nm")
print(f"Onset pitch with full kernel: {L_full:.2f} nm")
print(f"Two-term pitch error against full kernel: {100 * (L_ok / L_full - 1):.1f} %")
print(f"Self-consistent pitch at this chi N: {L_scf:.2f} nm")
print(f"Pitch growth from onset to this chi N: {100 * (L_scf / L_full - 1):.1f} %")
print(f"First-harmonic amplitude of phi_A - phi_B: {contrast:.3f}")
print(f"Self-consistent free energy minus uniform: {free_scf - chi * N / 4:.4f} kT per chain")
print(f"Invariant chain length N b^6/v^2: {N * b**6 / v**2:.0f}")
print(f"Onset chi N with fluctuation estimate: {chiN_fluct:.2f}")
print(f"Shortest ordering N, mean field / fluctuation estimate: {N_mean:.0f} / {N_fluct:.0f}")
print(f"Disordering temperature with fluctuation estimate, if chi ~ 1/T: {T_melt:.0f} K")
print(f"Guide/pitch, q_star / self-consistent: {guide / L_ok:.2f} / {guide / L_scf:.2f}")
print(f"Multiplication factor, q_star / self-consistent: {factor_ok} / {factor_scf}")
print(f"Stripe pitch forced by guide (self-consistent factor): {guide / factor_scf:.2f} nm")
print(f"Strain against q_star pitch: {100 * (guide / factor_scf / L_ok - 1):.1f} %")
print(f"Strain against self-consistent pitch: {100 * (guide / factor_scf / L_scf - 1):.1f} %")
print("PASS")
```

Output:

```
Test model kappa, B (reduced units): 0.7, 2.3
Threshold a_c, formula / Hessian (reduced): 2.53772 / 2.53772
Waves selected in a box of 4 natural periods: 4
Threshold in one-dimensional 1.5-period box / a_c: 1.1701
Fastest conserved wave at a = 2.25 a_c, q/q_star: 1.500
Largest |psi| left at a = 1.95, a_c = 2: 2.0e-07
Amplitude at a = 2.1, formula / minimized: 0.3651 / 0.3660
Energy density there, formula / minimized: -0.001667 / -0.001672
Curvature at a = 2.1, mean composition 0.2: 0.0200
Full chain kernel: x at minimum 3.7852, chi N at onset 10.495
Self-consistent field onset chi N (extrapolated): 10.498
Onset period / Rg, two-term / full kernel: 3.3759 / 3.2295
Self-consistent period / Rg at chi N = 10.8: 3.2742
Input chi: 0.04; temperature: 470 K; N: 350
Input segment length: 0.7 nm; segment volume: 0.15 nm^3
Input guide pitch: 80 nm
Rg: 5.346 nm; chi N: 14.00
kappa: 0.16333 nm^2; B: 0.002399 nm^-2
a_c: 0.03959; a for s = 6 / s = 9: 0.06286 / 0.05429
a/a_c for s = 6 / s = 9: 1.588 / 1.371
Two-term onset chi N for s = 6 / s = 9: 9.928 / 11.428
q_star: 0.3481 nm^-1; pitch from q_star: 18.05 nm
Fastest-growing pitch at constant mobility, s = 6 / s = 9: 14.32 / 15.41 nm
Onset pitch with full kernel: 17.27 nm
Two-term pitch error against full kernel: 4.5 %
Self-consistent pitch at this chi N: 19.40 nm
Pitch growth from onset to this chi N: 12.4 %
First-harmonic amplitude of phi_A - phi_B: 0.899
Self-consistent free energy minus uniform: -0.2117 kT per chain
Invariant chain length N b^6/v^2: 1830
Onset chi N with fluctuation estimate: 13.85
Shortest ordering N, mean field / fluctuation estimate: 262 / 346
Disordering temperature with fluctuation estimate, if chi ~ 1/T: 475 K
Guide/pitch, q_star / self-consistent: 4.43 / 4.12
Multiplication factor, q_star / self-consistent: 4 / 4
Stripe pitch forced by guide (self-consistent factor): 20.00 nm
Strain against q_star pitch: 10.8 %
Strain against self-consistent pitch: 3.1 %
PASS
```
